\section{Depolarising field and critical thickness under imperfect screening}

\subsection{Model, conventions and result}

A ferroelectric film fills the region $0<z<d$ between two identical metal electrodes, which occupy the half-spaces $z<0$ and $z>d$ and are joined by a wire. The layer sequence TiN/Hf$_{0.5}$Zr$_{0.5}$O$_2$/TiN is represented by this model capacitor. SI units are used, $e>0$ is the elementary charge, and $P$, $D$ and $E$ denote components along $+z$.

The polarisation $P$ is the switchable part of the film's polarisation. It is uniform and normal to the faces, which makes the film a single domain. The remaining response is linear and is described by a background relative permittivity $\varepsilon_b$, so that
\begin{equation}
D=\varepsilon_0\varepsilon_b E+P .
\label{eq:D}
\end{equation}
All free charge lies in the electrodes. The displacement $D$ is therefore uniform in the film and continuous at both faces, and so is the electrostatic potential continuous there.

The free-energy density belonging to $P$, without the energy of the background field, is
\begin{equation}
F(P)=\tfrac12 aP^2+\tfrac14 bP^4 ,\qquad a<0,\quad b>0 .
\label{eq:F}
\end{equation}
Its minima lie at $P=\pm P_0$ with $P_0=\sqrt{|a|/b}$. The coefficients $a$ and $b$ do not depend on $d$.

Each electrode has a relative permittivity $\varepsilon_m$ due to its bound charge and a density of states $g$ per volume and energy, constant over the energies that take part in screening. Two lengths follow from these quantities:
\begin{equation}
\ell=\sqrt{\frac{\varepsilon_0\varepsilon_m}{e^2g}},\qquad
\lambda=\frac{\ell}{\varepsilon_m}.
\label{eq:lambda}
\end{equation}
The first is the decay length of the screening charge. The second is the effective screening length.

The result to be derived has three parts. The field in the short-circuited film is
\begin{equation}
E=-\frac{P}{\varepsilon_0\left(\varepsilon_b+d/2\lambda\right)} .
\label{eq:E}
\end{equation}
This field raises the Landau coefficient from $a$ to $a+A(d)$, where
\begin{equation}
A(d)=\frac{2\lambda}{\varepsilon_0\,(d+2\lambda\varepsilon_b)} .
\label{eq:A}
\end{equation}
If $\varepsilon_0\varepsilon_b|a|<1$, the single-domain state is lost at and below the thickness
\begin{equation}
d_c=2\lambda\left(\frac{1}{\varepsilon_0|a|}-\varepsilon_b\right).
\label{eq:dc}
\end{equation}

\subsection{First derivation: potentials and the equation of state}

\paragraph{Potential in the electrodes.}
Let $\varphi$ be the potential measured from the deep interior of the lower electrode. In equilibrium the electrochemical potential of the electrons is uniform. A local potential $\varphi$ lowers the electron levels by $e\varphi$, so $g e\varphi$ further electrons per volume are accommodated, and the charge density is $\rho=-e^2g\varphi$. Poisson's equation $\varepsilon_0\varepsilon_m\varphi''=-\rho$ becomes
\begin{equation}
\varphi''=\frac{\varphi}{\ell^2}.
\label{eq:TF}
\end{equation}
In the lower electrode the bounded solution is $\varphi(z)=\varphi(0)\,e^{z/\ell}$. Its displacement at the face is $-\varepsilon_0\varepsilon_m\varphi(0)/\ell$, and continuity equates this to $D$. Hence
\begin{equation}
\varphi(0)=-\frac{\lambda D}{\varepsilon_0}.
\label{eq:phi0}
\end{equation}

The wire equalises the electrochemical potentials of the two electrodes. Because the electrodes are identical, their deep interiors then have the same electrostatic potential, namely zero. In the upper electrode the bounded solution is $\varphi(z)=\varphi(d)\,e^{-(z-d)/\ell}$, with displacement $+\varepsilon_0\varepsilon_m\varphi(d)/\ell=D$ at the face. Hence
\begin{equation}
\varphi(d)=+\frac{\lambda D}{\varepsilon_0}.
\label{eq:phid}
\end{equation}

\paragraph{Field in the film.}
The field in the film is uniform, so $\varphi(d)-\varphi(0)=-Ed$. With Eqs.~\eqref{eq:phi0} and \eqref{eq:phid} this gives
\begin{equation}
Ed+\frac{2\lambda D}{\varepsilon_0}=0 .
\label{eq:loop}
\end{equation}
Inserting Eq.~\eqref{eq:D} and collecting the terms in $E$ yields
\begin{equation}
E\,(d+2\lambda\varepsilon_b)=-\frac{2\lambda P}{\varepsilon_0}.
\label{eq:collect}
\end{equation}
Division by $d+2\lambda\varepsilon_b$ gives $E=-A(d)P$, which is Eq.~\eqref{eq:E}. The field opposes the polarisation.

\paragraph{Loss of the polar solution.}
In equilibrium the field in the film balances the derivative of $F$:
\begin{equation}
E=aP+bP^3 .
\label{eq:state}
\end{equation}
With $E=-A(d)P$ this becomes
\begin{equation}
\left[a+A(d)+bP^2\right]P=0 .
\label{eq:selfcons}
\end{equation}
A solution with $P\neq0$ requires $bP^2=|a|-A(d)>0$. The function $A(d)$ falls steadily from $1/(\varepsilon_0\varepsilon_b)$ at $d\to0$ to zero at $d\to\infty$. Two cases follow.

If $\varepsilon_0\varepsilon_b|a|<1$, then $A$ starts above $|a|$ and equals it at one thickness. Solving $A(d_c)=|a|$ gives
\begin{equation}
d_c+2\lambda\varepsilon_b=\frac{2\lambda}{\varepsilon_0|a|},
\label{eq:cross}
\end{equation}
which is Eq.~\eqref{eq:dc}. For $d\le d_c$ the sole solution is $P=0$. For $d>d_c$ there are also the solutions $P=\pm P_s$. Since Eq.~\eqref{eq:cross} implies $A(d)/|a|=(d_c+2\lambda\varepsilon_b)/(d+2\lambda\varepsilon_b)$, their magnitude is
\begin{equation}
P_s=P_0\sqrt{\frac{d-d_c}{d+2\lambda\varepsilon_b}} .
\label{eq:Ps}
\end{equation}
The polarisation thus vanishes continuously as $d$ falls to $d_c$.

If $\varepsilon_0\varepsilon_b|a|\ge1$, then $A(d)<|a|$ for every $d>0$. The polar solution exists at every thickness, and the model has no critical thickness.

\subsection{Second derivation: minimum of the energy}

This route uses neither the potential nor the equation of state. It writes the free energy per area as a function of $P$ and $D$ and finds its minimum.

\paragraph{Energy of an electrode.}
Adding $\delta n$ electrons per volume to a constant density of states $g$ raises the Fermi level by $\delta n/g$. Beyond the term linear in $\delta n$, this costs
\begin{equation}
\int_0^{\delta n/g} g\,\epsilon\,d\epsilon=\frac{(\delta n)^2}{2g}
\label{eq:fill}
\end{equation}
per volume. The linear terms cancel between the electrodes, because one gains the electrons that the other loses and their bulk chemical potentials are equal.

Let $s$ be the depth below the face of an electrode and $\Delta(s)$ the displacement there, with $\Delta(0)=D$ and $\Delta(\infty)=0$. Gauss's law gives $|\rho|=|\Delta'|$, and $|\rho|=e|\delta n|$. The carrier energy density is then $\Delta'^2/(2e^2g)=\ell^2\Delta'^2/(2\varepsilon_0\varepsilon_m)$. With the field energy added, the energy per area of one electrode is
\begin{equation}
W=\frac{1}{2\varepsilon_0\varepsilon_m}\int_0^\infty\left(\Delta^2+\ell^2\Delta'^2\right)ds .
\label{eq:W}
\end{equation}
The integrand equals $(\Delta+\ell\Delta')^2-\ell(\Delta^2)'$. Integrating the last term between the known end values gives
\begin{equation}
W=\frac{\lambda D^2}{2\varepsilon_0}
+\frac{1}{2\varepsilon_0\varepsilon_m}\int_0^\infty(\Delta+\ell\Delta')^2\,ds .
\label{eq:Wsq}
\end{equation}
The second term is never negative, and it vanishes for $\Delta=De^{-s/\ell}$. The least energy of one electrode at given $D$ is therefore $\lambda D^2/(2\varepsilon_0)$.

\paragraph{Energy of the capacitor.}
By Eq.~\eqref{eq:D} the background field energy density in the film is $\tfrac12\varepsilon_0\varepsilon_bE^2=(D-P)^2/(2\varepsilon_0\varepsilon_b)$. The film and two electrodes together have the energy per area
\begin{equation}
G(P,D)=d\left[F(P)+\frac{(D-P)^2}{2\varepsilon_0\varepsilon_b}\right]+\frac{\lambda D^2}{\varepsilon_0}.
\label{eq:G}
\end{equation}
The wire contains no source. Charge passes through it without external work, so $D$ is free to adjust and equilibrium minimises $G$ over both variables.

\paragraph{Minimum over the charge.}
Define
\begin{equation}
K=\frac{1}{\varepsilon_0\varepsilon_b}+\frac{2\lambda}{\varepsilon_0d},\qquad
D_*=\frac{d}{d+2\lambda\varepsilon_b}\,P .
\label{eq:K}
\end{equation}
Completing the square in $D$ turns Eq.~\eqref{eq:G} into
\begin{equation}
\frac{G}{d}=\tfrac12\left[a+A(d)\right]P^2+\tfrac14bP^4+\tfrac12K\,(D-D_*)^2 ,
\label{eq:Gsq}
\end{equation}
with $A(d)$ as in Eq.~\eqref{eq:A}. Since $K>0$, the minimum over $D$ lies at $D=D_*$. The field there is
\begin{equation}
E=\frac{D_*-P}{\varepsilon_0\varepsilon_b}
=-\frac{2\lambda P}{\varepsilon_0(d+2\lambda\varepsilon_b)},
\label{eq:Eenergy}
\end{equation}
in agreement with Eq.~\eqref{eq:E}. The electrodes carry the charge $\pm D_*$ per area, which is smaller in magnitude than $P$ by the factor $d/(d+2\lambda\varepsilon_b)$. This incomplete compensation is the source of the field.

\paragraph{Stability.}
The second derivatives of $G/d$ at $P=D=0$ form the matrix
\begin{equation}
M=\begin{pmatrix}
a+\dfrac{1}{\varepsilon_0\varepsilon_b} & -\dfrac{1}{\varepsilon_0\varepsilon_b}\\[2ex]
-\dfrac{1}{\varepsilon_0\varepsilon_b} & K
\end{pmatrix},\qquad
\det M=K\left[a+A(d)\right].
\label{eq:M}
\end{equation}
The entry $K$ is positive, so $M$ is positive definite if and only if $a+A(d)>0$. For $\varepsilon_0\varepsilon_b|a|<1$ this condition reads $d<d_c$, with $d_c$ from Eq.~\eqref{eq:dc}. At $d=d_c$ the determinant vanishes.

Equation~\eqref{eq:Gsq} extends the statement beyond small $P$. For $d\le d_c$ no term in it is negative, and $G=0$ requires $P=D=0$. The nonpolar state is then the unique minimum. For $d>d_c$ it is a saddle point, and the minima lie at $P^2=(|a|-A)/b$, which reproduces Eq.~\eqref{eq:Ps}.

\subsection{What each route assumes}

Both routes assume a uniform polarisation normal to the film, a linear background response, $b>0$, coefficients independent of $d$, identical electrodes, and no free charge in the film or at its faces. Domain patterns are outside the comparison. The critical thickness therefore marks the loss of the uniform polar state.

The first route further assumes that the electrochemical potential is uniform throughout the joined electrodes and that the screening charge is linear in the potential. If $\lambda$ is taken as a given parameter, the electrode model can be replaced by one premise: each face contributes a potential drop $\lambda D/\varepsilon_0$. The film enters through the equation of state. The route finds the equilibrium solutions and does not rank them.

The second route assumes that the state of the capacitor minimises a free energy and that charge passes freely through the wire. With $\lambda$ as a given parameter, its premise about the electrodes is a stored energy $\lambda D^2/(2\varepsilon_0)$ at each face. This is the work $\int_0^D(\lambda D'/\varepsilon_0)\,dD'$ of charging against the potential drop of the first route, so the two definitions of $\lambda$ agree. The route also identifies which equilibrium solutions are minima.

\subsection{Thick-film form and a numerical model}

Dropping $2\lambda\varepsilon_b$ beside $d$ in Eq.~\eqref{eq:A} gives $A\approx2\lambda/(\varepsilon_0d)$ and $d_c\approx2\lambda/(\varepsilon_0|a|)$. The first form is too large by the factor $1+2\lambda\varepsilon_b/d$, the second by the length $2\lambda\varepsilon_b$.

For the model capacitor the following values are assumed: $\ell=0.1$~nm, $\varepsilon_m=5$, $\varepsilon_b=20$, $1/(\varepsilon_0|a|)=110$ and $P_0=0.2$~C/m$^2$. The effective screening length is then $\lambda=0.0200$~nm, and Eq.~\eqref{eq:dc} gives $d_c=3.60$~nm. The thick-film form gives 4.40~nm. Table~\ref{tab:model} lists the single-domain state at three thicknesses.

\begin{table}[ht]
\caption{Single-domain state of the model capacitor with the assumed parameters.}
\label{tab:model}
\begin{tabular}{cccc}
\hline
$d$ (nm) & $A/|a|$ & $P_s$ (C/m$^2$) & $-E$ (V/nm)\\
\hline
5 & 0.759 & 0.0983 & 0.0765\\
10 & 0.407 & 0.154 & 0.0644\\
20 & 0.212 & 0.178 & 0.0386\\
\hline
\end{tabular}
\end{table}

For $P=P_s>0$, Eq.~\eqref{eq:state} gives $-E=|a|P_s-bP_s^3$. This is largest at $P_s=P_0/\sqrt3$, where it equals $2|a|P_0/(3\sqrt3)$. By Eq.~\eqref{eq:Ps} the corresponding thickness is $\tfrac32d_c+\lambda\varepsilon_b$. In the model the largest depolarising field is 0.0790~V/nm, at $d=5.80$~nm. In thinner films the polarisation falls fast enough to reduce the field, which vanishes together with $P_s$ at $d_c$.